# Onsager's Rule Beyond Leading Order from Zero-Field Magnetization and Susceptibility: a numerical check

```python
# Result under test: Landau levels E_n of one closed electron pocket of a 2D crystal obey
#   (n + 1/2) B/(2 pi) = N0(E) + B M'(E) + (B^2/2) chi'(E) + O(B^3),
# N0 = (k-space area)/(4 pi^2); M, chi = zero-field orbital magnetization and
# susceptibility of the pocket; prime = derivative with respect to chemical potential.
# Model: honeycomb lattice, sublattice energies +MASS and -MASS, nearest hopping -1,
# second-neighbour hopping T2*exp(+-i*phase).  Units: hopping t = 1, bond length a = 1,
# hbar = e = 1, electron charge -1, so B is in hbar/(e a^2).
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.chebyshev import chebfit
from scipy.optimize import brentq

MASS, T2 = 0.5, 0.2
R3 = np.sqrt(3.0)
CELL = 1.5 * R3
EYE = np.eye(2)
K_POINT = 4 * np.pi / (3 * R3)


def honeycomb(phase):
    """List of hops (from sublattice, to sublattice, dx, dy, amplitude)."""
    hops = [(0, 0, 0.0, 0.0, MASS), (1, 1, 0.0, 0.0, -MASS)]
    for dx, dy in ((1.0, 0.0), (-0.5, R3 / 2), (-0.5, -R3 / 2)):
        hops += [(0, 1, dx, dy, -1.0), (1, 0, -dx, -dy, -1.0)]
    for dx, dy in ((0.0, R3), (-1.5, -R3 / 2), (1.5, -R3 / 2)):
        for sub, sgn in ((0, 1), (1, -1)):
            amp = T2 * np.exp(1j * sgn * phase)
            hops += [(sub, sub, dx, dy, amp), (sub, sub, -dx, -dy, np.conj(amp))]
    return hops


def bloch(hops, kx, ky, px=0, py=0):
    """Bloch matrix, differentiated px times in kx and py times in ky."""
    out = np.zeros(kx.shape + (2, 2), complex)
    for fr, to, dx, dy, amp in hops:
        factor = amp * (-1j * dx) ** px * (-1j * dy) ** py
        if factor != 0:
            out[..., to, fr] += factor * np.exp(-1j * (kx * dx + ky * dy))
    return out


def trace(a):
    return np.trace(a, axis1=-2, axis2=-1)


def resolvent(hops, z, kx, ky):
    z = np.asarray(z)
    return np.linalg.inv(z[..., None, None] * EYE - bloch(hops, kx, ky))


def first_order_symbol(hops, z, kx, ky):
    g = resolvent(hops, z, kx, ky)
    hx, hy = bloch(hops, kx, ky, 1, 0), bloch(hops, kx, ky, 0, 1)
    return -0.5j * g @ (hx @ g @ hy - hy @ g @ hx) @ g


def trace_u(hops, z, kx, ky):
    """Integrand whose k integral over 24 is the B^2 term of Tr log(z-H)."""
    g = resolvent(hops, z, kx, ky)
    x, y = g @ bloch(hops, kx, ky, 1, 0), g @ bloch(hops, kx, ky, 0, 1)
    xx, yy = g @ bloch(hops, kx, ky, 2, 0), g @ bloch(hops, kx, ky, 0, 2)
    xy = g @ bloch(hops, kx, ky, 1, 1)
    p = x @ y
    return trace(xx @ yy - xy @ xy - 4 * (x @ p @ y - p @ p))


def field(n_col):
    """Field of flux 2/n_col flux quanta per unit cell."""
    return 2 * np.pi * (2.0 / n_col) / CELL


def hofstadter(hops, n_col, sign=1):
    """Spectrum with real-space Peierls phases, gauge A = (0, B x)."""
    b = sign * field(n_col)
    ky, offset = 0.37, (0.0, 1.0)
    n = np.arange(n_col)
    h = np.zeros((2 * n_col, 2 * n_col), complex)
    for fr, to, dx, dy, amp in hops:
        dn = int(round((dx - offset[to] + offset[fr]) / 1.5))
        x_mid = 1.5 * n + offset[fr] + dx / 2
        h[2 * ((n + dn) % n_col) + to, 2 * n + fr] += amp * np.exp(
            -1j * (ky + b * x_mid) * dy)
    assert np.abs(h - h.conj().T).max() < 1e-9
    return np.linalg.eigvalsh(h)


def band(hops, kx, ky):
    """Conduction energy and half the band separation at real k."""
    h = bloch(hops, kx, ky)
    mid = (h[..., 0, 0] + h[..., 1, 1]).real / 2
    half = np.sqrt(((h[..., 0, 0] - h[..., 1, 1]).real / 2) ** 2
                   + np.abs(h[..., 0, 1]) ** 2)
    return mid + half, half


def geometry(hops, kx, ky):
    """Berry curvature, orbital moment, velocity of the conduction band."""
    e, half = band(hops, kx, ky)
    h = bloch(hops, kx, ky)
    hx, hy = bloch(hops, kx, ky, 1, 0), bloch(hops, kx, ky, 0, 1)
    up = (h - (e - 2 * half)[..., None, None] * EYE) / (2 * half)[..., None, None]
    c = trace(up @ hx @ (EYE - up) @ hy).imag
    return (-2 * c / (2 * half) ** 2, -c / (2 * half),
            trace(up @ hx).real, trace(up @ hy).real)


def pocket(hops, k0, energy):
    """N0, M', chi'/2 of the electron pocket centred at (0, k0)."""
    ang = 2 * np.pi * (np.arange(64) + 0.5) / 64
    co, si = np.cos(ang), np.sin(ang)
    lo = np.zeros((len(energy), 64))
    hi = np.full_like(lo, 1.2)
    for _ in range(54):
        mid = (lo + hi) / 2
        below = band(hops, mid * co, k0 + mid * si)[0] < energy[:, None]
        lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
    kf = (lo + hi) / 2
    n0 = np.mean(kf ** 2, axis=1) / (4 * np.pi)
    _, moment, vx, vy = geometry(hops, kf * co, k0 + kf * si)
    node, weight = np.polynomial.legendre.leggauss(30)
    c3, s3 = co[:, None], si[:, None]
    k = kf[..., None] * (node + 1) / 2
    curv = geometry(hops, k * c3, k0 + k * s3)[0]
    inside = np.sum(curv * k * weight, axis=-1) * kf / 2
    f1 = np.mean(inside + kf * moment / (vx * co + vy * si), axis=1) / (2 * np.pi)
    # residue on a small circle in the complex radial wave number
    dk = 0.2 * kf[..., None] * np.exp(2j * np.pi * np.arange(32) / 32)
    k = kf[..., None] + dk
    z = np.broadcast_to(energy[:, None, None], k.shape)
    res = np.mean(k * trace_u(hops, z, k * c3, k0 + k * s3) * dk, axis=-1)
    f2 = -np.mean(res.real, axis=1) / (48 * np.pi)
    return n0, f1, f2


class Rule:
    """Quantization rule of one valley, coefficients interpolated in energy."""

    def __init__(self, hops, k0):
        self.edge = float(band(hops, np.array(0.0), np.array(k0))[0])
        self.saddle = float(band(hops, np.array(2 * np.pi / 3), np.array(0.0))[0])
        width = self.saddle - self.edge
        a, self.top = self.edge + 0.03 * width, self.edge + 0.78 * width
        x = np.cos(np.pi * (np.arange(32) + 0.5) / 32)
        self.nodes = a + (self.top - a) * (x + 1) / 2
        self.values = pocket(hops, k0, self.nodes)
        self.f = [Chebyshev(chebfit(x, v, 31), domain=[a, self.top])
                  for v in self.values]

    def level(self, n, b, order, sign=1):
        def miss(e):
            s = sum((sign * b) ** j * self.f[j](e) for j in range(order + 1))
            return s - (n + 0.5) * b / (2 * np.pi)
        return brentq(miss, self.edge, self.top, xtol=1e-14)


def doublets(spectrum, n_col, phase):
    """Conduction levels; each occurs twice at fixed ky."""
    up = spectrum[spectrum > -3 * T2 * np.cos(phase)]
    assert len(up) == n_col
    return (up[0::2] + up[1::2]) / 2, up[1::2] - up[0::2]


def richardson(coarse, fine):
    return (4 * fine - coarse) / 3


PHASE = 0.2
plain, twisted = honeycomb(0.0), honeycomb(PHASE)
spec = {n: hofstadter(plain, n) for n in (120, 240, 480)}
spec_tw = {(n, s): hofstadter(twisted, n, s) for n in (120, 240) for s in (1, -1)}
u, v = np.meshgrid(np.arange(48) / 48, np.arange(48) / 48)
gx, gy = 2 * np.pi * (2 * u - v) / 3, 2 * np.pi * v / R3

# 1. field expansion of the exact resolvent trace, time reversal broken
z0 = 0.3 + 0.8j
r0 = trace(resolvent(twisted, z0, gx, gy)).mean()
odd, even = [], []
for n in (120, 240):
    rp, rm = [np.sum(1 / (z0 - spec_tw[n, s])) / n for s in (1, -1)]
    odd.append((rp - rm) / (2 * field(n)))
    even.append(((rp + rm) / 2 - r0) / field(n) ** 2)
c1_exact, c2_exact = richardson(*odd), richardson(*even)
c1 = trace(first_order_symbol(twisted, z0, gx, gy)).mean()
d = 1e-3
c2 = (trace_u(twisted, z0 + d, gx, gy).mean()
      - trace_u(twisted, z0 - d, gx, gy).mean()) / (48 * d)
assert abs(c1 - c1_exact) < 1e-3 * abs(c1)
assert abs(c2 - c2_exact) < 1e-3 * abs(c2)

# 2. second-order star-product recursion, k derivatives by finite differences
def g_at(i, j):
    return resolvent(twisted, z0, gx + i * d, gy + j * d)


def g1_at(i, j):
    return first_order_symbol(twisted, z0, gx + i * d, gy + j * d)


g = g_at(0, 0)
g_xx = (g_at(1, 0) - 2 * g + g_at(-1, 0)) / d ** 2
g_yy = (g_at(0, 1) - 2 * g + g_at(0, -1)) / d ** 2
g_xy = (g_at(1, 1) - g_at(1, -1) - g_at(-1, 1) + g_at(-1, -1)) / (4 * d ** 2)
g1_x, g1_y = [(g1_at(*s) - g1_at(-s[0], -s[1])) / (2 * d) for s in ((1, 0), (0, 1))]
H = {s: bloch(twisted, gx, gy, *s) for s in ((1, 0), (0, 1), (2, 0), (0, 2), (1, 1))}
g2 = g @ (-0.5j * (H[1, 0] @ g1_y - H[0, 1] @ g1_x)
          - (H[2, 0] @ g_yy - 2 * H[1, 1] @ g_xy + H[0, 2] @ g_xx) / 8)
c2_recursion = trace(g2).mean()
assert abs(c2_recursion - c2) < 1e-4 * abs(c2)

# 3. thermodynamic susceptibility from the exact grand potential
temp, mu = 0.2, 0.2


def grand(e):
    return -temp * np.sum(np.logaddexp(0, (mu - e) / temp))


omega0 = grand(np.linalg.eigvalsh(bloch(plain, gx, gy))) / gx.size
chi_exact = richardson(*[-2 * (grand(spec[n]) / n - omega0) / field(n) ** 2
                         for n in (120, 240)])
chi = temp / 6 * sum(trace_u(plain, mu + 1j * np.pi * temp * (2 * j + 1),
                             gx, gy).mean().real for j in range(120))
assert abs(chi - chi_exact) < 2e-3 * abs(chi) + 1e-5

# 4. valley coefficients: time reversal and closed form of M'
rules = [Rule(plain, K_POINT), Rule(plain, -K_POINT)]
rules.sort(key=lambda r: -r.values[1][0])
plus, minus = rules
e_nodes = plus.nodes
half = (-1 + np.sqrt(1 + 4 * T2 * (e_nodes + T2 * (MASS ** 2 + 3)))) / (2 * T2)
closed = (1 - 2 * T2 * MASS / (1 + 2 * T2 * half)) / (4 * np.pi)
closed_dev = np.abs(plus.values[1] - closed).max()
assert closed_dev < 1e-8
assert np.abs(plus.values[1] + minus.values[1]).max() < 1e-8
assert np.abs(plus.values[2] - minus.values[2]).max() < 1e-6

# 5. every low conduction level, one by one
b120 = field(120)
exact, split = doublets(spec[120], 120, 0.0)
labels = [("+", plus, n) for n in range(4)] + [("-", minus, n) for n in range(3)]
labels.sort(key=lambda s: s[1].level(s[2], b120, 2))
table = []
for e, (name, rule, n) in zip(exact, labels):
    first = [rule.level(n, b120, j) - e for j in range(3)]
    table.append((name, n, e, first))
assert max(abs(row[3][2]) for row in table) < 2e-3

# 6. powers of B of the error at nearly fixed energy
rms = {}
for n_col, step in ((120, 1), (240, 2), (480, 4)):
    levels, _ = doublets(spec[n_col], n_col, 0.0)
    errors = []
    for nu in (step, 2 * step, 3 * step):
        for rule, n in ((plus, nu), (minus, nu - 1)):
            guess = [rule.level(n, field(n_col), j) for j in range(3)]
            errors.append(np.array(guess) - levels[np.argmin(abs(levels - guess[2]))])
    rms[n_col] = np.sqrt(np.mean(np.square(errors), axis=0))
power = np.log2(rms[240] / rms[480])
assert 0.7 < power[0] < 1.3 and 1.7 < power[1] < 2.3 and power[2] > 2.6

# 7. sign of M': time reversal broken, rule with correct and reversed field
levels_tw, _ = doublets(spec_tw[240, 1], 240, PHASE)
rules_tw = [Rule(twisted, K_POINT), Rule(twisted, -K_POINT)]
dev = {s: max(np.min(abs(levels_tw - r.level(n, field(240), 2, s)))
              for r in rules_tw for n in (1, 2)) for s in (1, -1)}
assert dev[1] < 2e-4 and dev[-1] > 10 * dev[1]

print("units: energy t, length a, field hbar/(e a^2)")
print(f"mass {MASS} t, second-neighbour hopping {T2} t")
print(f"conduction edge {plus.edge:.4f} t, saddle {plus.saddle:.4f} t")
print(f"resolvent test at z = {z0} t, hopping phase {PHASE} rad, per cell:")
print(f"  B^1 coefficient: exact spectrum {c1_exact:.6f}, formula {c1:.6f} a^2/t")
print(f"  B^2 coefficient: exact spectrum {c2_exact:.6f}, formula {c2:.6f} a^4/t")
print(f"  B^2 coefficient from recursion {c2_recursion:.6f} a^4/t")
print(f"susceptibility per cell at T = {temp} t, mu = {mu} t (units t a^4):")
print(f"  exact spectrum {chi_exact:.6f}, formula {chi:.6f}")
for e in (0.0, 0.2, 0.4):
    print(f"E = {e:.1f} t: N0 = {plus.f[0](e):.6f} a^-2, 4 pi M' = "
          f"{4 * np.pi * plus.f[1](e):+.5f} / {4 * np.pi * minus.f[1](e):+.5f}"
          f" (valley +/-), chi' = {2 * plus.f[2](e):+.6f} a^2")
print(f"largest deviation of M' from closed form {closed_dev:.1e}")
print(f"flux 2/120 per cell: B = {b120:.6f}, B/2pi = {b120 / (2 * np.pi):.7f} a^-2")
print("valley n  exact E (t)   error (t) of rule at order 0, 1, 2")
for name, n, e, err in table:
    print(f"  {name}   {n}  {e:.7f}   {err[0]:+.2e}  {err[1]:+.2e}  {err[2]:+.2e}")
print(f"largest splitting of these doublets {split[:7].max():.1e} t")
name, n, e, _ = next(row for row in table if row[0] == "+" and row[1] == 2)
parts = [b120 ** j * plus.f[j](e) for j in range(3)]
print(f"balance for valley + n = 2 at its exact energy (units a^-2):")
print(f"  N0 {parts[0]:.8f}, B M' {parts[1]:+.8f}, B^2 chi'/2 {parts[2]:+.8f}")
print(f"  sum {sum(parts):.8f}, (n+1/2)B/2pi {(n + 0.5) * b120 / (2 * np.pi):.8f}")
print("rms energy error (t) over six levels, order 0, 1, 2")
for n_col in rms:
    print(f"  flux 2/{n_col}, B = {field(n_col):.6f}: "
          + "  ".join(f"{r:.3e}" for r in rms[n_col]))
print("power of B between the two lowest fields: "
      + ", ".join(f"{p:.3f}" for p in power))
print(f"broken time reversal, flux 2/240: valley edges "
      f"{rules_tw[0].edge:.4f} and {rules_tw[1].edge:.4f} t")
print(f"  largest error: right sign of B {dev[1]:.2e} t, reversed {dev[-1]:.2e} t")
print("done: every assertion held")
```

Printed output:

```
units: energy t, length a, field hbar/(e a^2)
mass 0.5 t, second-neighbour hopping 0.2 t
conduction edge -0.1000 t, saddle 0.7180 t
resolvent test at z = (0.3+0.8j) t, hopping phase 0.2 rad, per cell:
  B^1 coefficient: exact spectrum 0.025989+0.121794j, formula 0.025990+0.121794j a^2/t
  B^2 coefficient: exact spectrum 0.375734+0.134611j, formula 0.375736+0.134610j a^4/t
  B^2 coefficient from recursion 0.375736+0.134610j a^4/t
susceptibility per cell at T = 0.2 t, mu = 0.2 t (units t a^4):
  exact spectrum 0.027592, formula 0.027592
E = 0.0 t: N0 = 0.003195 a^-2, 4 pi M' = +0.83778 / -0.83778 (valley +/-), chi' = +0.016425 a^2
E = 0.2 t: N0 = 0.011138 a^-2, 4 pi M' = +0.84570 / -0.84570 (valley +/-), chi' = +0.033409 a^2
E = 0.4 t: N0 = 0.021496 a^-2, 4 pi M' = +0.85256 / -0.85256 (valley +/-), chi' = +0.065074 a^2
largest deviation of M' from closed form 8.3e-17
flux 2/120 per cell: B = 0.040307, B/2pi = 0.0064150 a^-2
valley n  exact E (t)   error (t) of rule at order 0, 1, 2
  +   0  -0.0825105   +8.29e-02  +2.96e-04  +2.04e-06
  -   0  0.0740701   -7.37e-02  +4.68e-04  +1.57e-06
  +   1  0.1001462   +6.56e-02  +4.93e-04  +2.39e-06
  -   1  0.2254398   -5.97e-02  +6.34e-04  +3.39e-06
  +   2  0.2460928   +5.52e-02  +6.56e-04  +3.98e-06
  -   2  0.3514838   -5.02e-02  +8.13e-04  +7.34e-06
  +   3  0.3684969   +4.75e-02  +8.40e-04  +8.28e-06
largest splitting of these doublets 4.8e-09 t
balance for valley + n = 2 at its exact energy (units a^-2):
  N0 0.01328795, B M' +0.00271792, B^2 chi'/2 +0.00003144
  sum 0.01603732, (n+1/2)B/2pi 0.01603751
rms energy error (t) over six levels, order 0, 1, 2
  flux 2/120, B = 0.040307: 5.933e-02  6.658e-04  5.132e-06
  flux 2/240, B = 0.020153: 2.954e-02  1.657e-04  3.118e-07
  flux 2/480, B = 0.010077: 1.476e-02  4.139e-05  1.955e-08
power of B between the two lowest fields: 1.001, 2.001, 3.995
broken time reversal, flux 2/240: valley edges -0.2945 and 0.1184 t
  largest error: right sign of B 2.94e-06 t, reversed 1.62e-02 t
done: every assertion held
```
